# Does a straight thickness-versus-cycles line prove self-limiting growth?: a program that tests the result

```python
"""
Result under test: repeated identical deposition cycles give
    h_N = N*g + c*(1 - lam**N),  0 <= lam < 1,
whether or not g is independent of pulse length. A straight thickness line
therefore does not prove self-limiting growth.

Symbols: y = fraction of sites blocked by ligands; on = adsorption rate of a
free site (1/s); dec = thermal ligand-loss rate (1/s); rem = ligand-removal
rate in the co-reactant pulse (1/s); ns = sites per nm^2; n_cu = Cu atoms per
nm^3; tA, tB = precursor and co-reactant pulse lengths (s).
Each adsorption adds one Cu atom. All model parameters are rough or chosen.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import expm
from scipy.optimize import brentq

T = 450.0
pressure_torr = 0.01
mass_u = 350.0
cell_nm = 0.36
n_cu = 4 / cell_nm**3
TA, TB, PURGE = 2.0, 2.0, 5.0
kT = const.k * T
flux = (pressure_torr * const.torr
        / np.sqrt(2 * np.pi * mass_u * const.atomic_mass * kT)) * 1e-18


def recipe(ns, sticking, dec=0.0, rem=10.0):
    return dict(ns=ns, on=sticking * flux / ns, dec=dec, rem=rem)


def formula_parts(r, tA=TA, tB=TB):
    total = r["on"] + r["dec"]
    u = r["on"] / total
    E = np.exp(-total * tA)
    B = np.exp(-r["rem"] * tB - r["dec"] * (tB + 2 * PURGE))
    g = r["ns"] / n_cu * (u * r["dec"] * tA
                         + u**2 * (1 - E) * (1 - B) / (1 - E * B))
    y_star = B * u * (1 - E) / (1 - E * B)
    return g, y_star, u, E, B


def formula_height(r, n, y0=0.0, tA=TA, tB=TB):
    g, y_star, u, E, B = formula_parts(r, tA, tB)
    lam = E * B
    c = -r["ns"] / n_cu * u * (1 - E) * (y0 - y_star) / (1 - lam)
    return n * g + c * (1 - lam**n)


def simulate(r, cycles, tA=TA, tB=TB, y0=0.0):
    """Thickness after each cycle, from exponentials of the rate matrix."""
    def propagator(on, off, duration):
        return expm(duration * np.array([[-(on + off), 0, on],
                                         [-on, 0, on], [0, 0, 0]]))
    rest = propagator(0.0, r["dec"], PURGE)
    cycle = (rest @ propagator(0.0, r["dec"] + r["rem"], tB)
             @ rest @ propagator(r["on"], r["dec"], tA))
    state = np.array([y0, 0.0, 1.0])
    heights = [0.0]
    for _ in range(cycles):
        state = cycle @ state
        heights.append(r["ns"] * state[1] / n_cu)
    return np.array(heights)


def steady_gpc(r, tA=TA, tB=TB):
    h = simulate(r, 60, tA, tB)
    return h[-1] - h[-2]


# Four recipes tuned to one growth per cycle
saturated = recipe(1.5, 1e-3)
target = formula_parts(saturated)[0]
s_starved = brentq(lambda s: formula_parts(recipe(3.0, s))[0] - target,
                   1e-6, 1e-3, xtol=1e-15)
dec_rate = brentq(lambda k: formula_parts(recipe(0.9, 1e-3, k))[0] - target,
                  1e-4, 5.0)
rem_rate = brentq(lambda q: formula_parts(recipe(3.0, 3e-3, 0, q))[0] - target,
                  0.01, 5.0)
cases = {"saturated": saturated,
         "precursor-starved": recipe(3.0, s_starved),
         "coreactant-starved": recipe(3.0, 3e-3, 0.0, rem_rate),
         "decomposing": recipe(0.9, 1e-3, dec_rate)}
starved = cases["precursor-starved"]
co_starved = cases["coreactant-starved"]
decomposing = cases["decomposing"]

print(f"Temperature {T:.0f} K, precursor pressure {pressure_torr} Torr")
print(f"Precursor mass {mass_u:.0f} u, flux {flux:.0f} /nm2/s")
print(f"Cu cell {cell_nm} nm, atom density {n_cu:.1f} /nm3")
print(f"Pulses tA {TA} s, tB {TB} s, each purge {PURGE} s")
print("Recipe: sites /nm2; on, dec, rem in 1/s; full site-layer nm")
for name, r in cases.items():
    print(f" {name}: {r['ns']}; {r['on']:.3f}, {r['dec']:.3f}, "
          f"{r['rem']:.3f}; {r['ns'] / n_cu:.4f}")

# Lines seen by an experimenter who measures at four cycle counts
counts = np.array([50, 100, 150, 200])
print("Line through 50,100,150,200 cycles: slope nm/cycle, intercept nm,")
print(" largest residual nm, thickness at 200 cycles nm")
for name, r in cases.items():
    h = simulate(r, 200)
    slope, intercept = np.polyfit(counts, h[counts], 1)
    residual = np.max(np.abs(h[counts] - slope * counts - intercept))
    assert np.allclose(h, formula_height(r, np.arange(201)), atol=1e-8)
    assert abs(slope / target - 1) < 1e-6 and residual < 1e-8
    print(f" {name}: {slope:.5f}, {round(intercept, 4) + 0.0:.4f}, "
          f"{residual:.4f}, {h[200]:.3f}")

# Pulse-length scans at fixed cycle design
scan = [2.0, 4.0, 8.0, 16.0, 32.0]
print("Growth nm/cycle for tA = 2, 4, 8, 16, 32 s; then tB = 4 s, tA = 2 s")
for name, r in cases.items():
    values = [steady_gpc(r, t) for t in scan]
    double_b = steady_gpc(r, TA, 2 * TB)
    for t, value in zip(scan, values):
        assert abs(value - formula_parts(r, t)[0]) < 1e-9
    assert abs(double_b - formula_parts(r, TA, 2 * TB)[0]) < 1e-9
    print(f" {name}: " + ", ".join(f"{v:.4f}" for v in values)
          + f"; {double_b:.4f}")
ratio = steady_gpc(starved, 2 * TA) / steady_gpc(starved)
assert abs(ratio - 1 - np.exp(-starved["on"] * TA)) < 1e-7
assert abs(steady_gpc(starved, 60.0) * n_cu / starved["ns"] - 1) < 1e-6
false_plateau = co_starved["ns"] / n_cu * (1 - np.exp(-rem_rate * TB))
assert abs(steady_gpc(co_starved, 40.0) - false_plateau) < 1e-9
late_slope = (steady_gpc(decomposing, 32.0)
              - steady_gpc(decomposing, 30.0)) / 2
u_dec = decomposing["on"] / (decomposing["on"] + dec_rate)
assert abs(late_slope - decomposing["ns"] / n_cu * u_dec * dec_rate) < 1e-9
print(f"Precursor-starved gain on doubling tA: factor {ratio:.3f}")
print(f"Decomposing, long-pulse slope: {late_slope:.5f} nm/s")
print(f"Decomposing, adsorptions per site per cycle: "
      f"{target * n_cu / decomposing['ns']:.3f}")

# Omit the co-reactant but keep the time it would have taken
print("Thickness after 50 precursor pulses, no co-reactant, nm:")
for name, r in cases.items():
    h_only = simulate(dict(r, rem=0.0), 50)[-1]
    if r["dec"] == 0:
        assert abs(h_only - r["ns"] / n_cu) < 1e-8
    else:
        assert h_only > 10 * r["ns"] / n_cu
    print(f" {name}: {h_only:.4f}")
print(f" Same 50 cycles with co-reactant, slope x 50: {50 * target:.4f} nm")

# General partly blocked case: random histories of individual sites
general = dict(ns=1.5, on=0.2, dec=0.01, rem=0.1)
y_start, n_cycles, n_sites = 0.8, 12, 40000
rng = np.random.default_rng(12)
occupied = rng.random(n_sites) < y_start
adsorbed = np.zeros(n_sites)


def random_segment(occ, on, off, duration):
    clock = np.zeros(len(occ))
    added = np.zeros(len(occ))
    while True:
        rate = np.where(occ, off, on)
        with np.errstate(divide="ignore"):
            clock += rng.standard_exponential(len(occ)) / rate
        event = clock < duration
        if not event.any():
            return occ, added
        added += event & ~occ
        occ = occ ^ event


for _ in range(n_cycles):
    for on, off, duration in (
            (general["on"], general["dec"], TA),
            (0.0, general["dec"], PURGE),
            (0.0, general["dec"] + general["rem"], TB),
            (0.0, general["dec"], PURGE)):
        occupied, added = random_segment(occupied, on, off, duration)
        adsorbed += added
mc_height = general["ns"] * adsorbed.mean() / n_cu
mc_error = general["ns"] * adsorbed.std() / np.sqrt(n_sites) / n_cu
exact_height = formula_height(general, n_cycles, y_start)
# The random initial blocking adds only noise of the same order.
assert abs(mc_height - exact_height) < 5 * mc_error
h_general = simulate(general, 40, y0=y_start)
assert np.allclose(h_general, formula_height(general, np.arange(41), y_start),
                   atol=1e-10)
steps = np.diff(h_general)
g_gen, y_gen, _, E_gen, B_gen = formula_parts(general)
assert abs((steps[2] - g_gen) / (steps[1] - g_gen) - E_gen * B_gen) < 1e-7
print(f"Blocked start: ns {general['ns']} /nm2, on {general['on']}, "
      f"dec {general['dec']}, rem {general['rem']} /s")
print(f" initial y {y_start}, steady y {y_gen:.3f}, lam {E_gen * B_gen:.3f}")
print(" increments in cycles 1, 2, 5, 10, nm: "
      + ", ".join(f"{steps[i - 1]:.5f}" for i in (1, 2, 5, 10)))
print(f" steady increment {g_gen:.5f} nm")
print(f" 12 cycles: random sites {mc_height:.4f} +- {mc_error:.4f} nm, "
      f"formula {exact_height:.4f} nm")

# Neglected effects
gas_lag = 0.5


def lagged_gpc(r, purge):
    """Precursor pressure lags its source; co-reactant switches sharply."""
    state = np.zeros(3)
    increments = []
    for _ in range(4):
        before = state[1]
        for duration, source, removal in ((TA, 1, 0), (purge, 0, 0),
                                          (TB, 0, r["rem"]), (purge, 0, 0)):
            def rates(t, z, source=source, removal=removal):
                arrival = r["on"] * z[2] * (1 - z[0])
                return [arrival - (r["dec"] + removal) * z[0], arrival,
                        (source - z[2]) / gas_lag]
            state = solve_ivp(rates, (0, duration), state, rtol=1e-8,
                              atol=1e-11).y[:, -1]
        increments.append((state[1] - before) * r["ns"] / n_cu)
    assert abs(increments[-1] / increments[-2] - 1) < 1e-4
    return increments[-1]


def percent(new):
    return 100 * (new / target - 1)


lag_sat = percent(lagged_gpc(saturated, PURGE))
lag_starved = percent(lagged_gpc(starved, PURGE))
lag_dec = percent(lagged_gpc(decomposing, PURGE))
short_purge = percent(lagged_gpc(saturated, 1.0))
assert abs(lag_starved) < 0.2 and short_purge > 10
print(f"Changes of growth per cycle; precursor lag {gas_lag} s, purge {PURGE} s:")
print(f" saturated {lag_sat:.2f} %, precursor-starved {lag_starved:.2f} %, "
      f"decomposing {lag_dec:.1f} %")
print(f" saturated with 1 s purges: {short_purge:.1f} %")

drift = [percent(formula_parts(dict(r, on=0.95 * r["on"]))[0])
         for r in (saturated, starved, decomposing)]
print("Source pressure down 5 %: saturated, precursor-starved, decomposing:")
print(" " + ", ".join(f"{d:.2f} %" for d in drift))

attempt = 1e13
kT_ev = kT / const.e
barrier = kT_ev * np.log(attempt / dec_rate)
hot_rate = attempt * np.exp(-barrier / (kT_ev * (T + 2) / T))
hot_change = percent(formula_parts(dict(decomposing, dec=hot_rate))[0])
print(f"Attempt rate {attempt:.0e} /s, decomposition barrier {barrier:.2f} eV")
print(f" 2 K warmer, decomposing recipe: {hot_change:.1f} %")

desorb_barrier = 1.4
desorbed = 1 - np.exp(-attempt * np.exp(-desorb_barrier / kT_ev) * PURGE)
print(f"Desorption barrier {desorb_barrier} eV: "
      f"{100 * desorbed:.1f} % lost in one purge")

rms, period = 0.5, 10.0
q = 2 * np.pi / period
grid = (np.arange(200) + 0.5) * period / 200
X, Y = np.meshgrid(grid, grid)
slope_x = -2 * rms * q * np.sin(q * X) * np.cos(q * Y)
slope_y = -2 * rms * q * np.cos(q * X) * np.sin(q * Y)
area = np.mean(np.sqrt(1 + slope_x**2 + slope_y**2))
print(f"Roughness {rms} nm rms, period {period:.0f} nm: "
      f"area up {100 * (area - 1):.1f} %")

print("success")
```

Printed output:

```
Temperature 450 K, precursor pressure 0.01 Torr
Precursor mass 350 u, flux 8851 /nm2/s
Cu cell 0.36 nm, atom density 85.7 /nm3
Pulses tA 2.0 s, tB 2.0 s, each purge 5.0 s
Recipe: sites /nm2; on, dec, rem in 1/s; full site-layer nm
 saturated: 1.5; 5.901, 0.000, 10.000; 0.0175
 precursor-starved: 3.0; 0.347, 0.000, 10.000; 0.0350
 coreactant-starved: 3.0; 8.851, 0.000, 0.347; 0.0350
 decomposing: 0.9; 9.835, 0.385, 10.000; 0.0105
Line through 50,100,150,200 cycles: slope nm/cycle, intercept nm,
 largest residual nm, thickness at 200 cycles nm
 saturated: 0.01750, 0.0000, 0.0000, 3.499
 precursor-starved: 0.01750, 0.0000, 0.0000, 3.499
 coreactant-starved: 0.01750, 0.0175, 0.0000, 3.517
 decomposing: 0.01750, 0.0000, 0.0000, 3.499
Growth nm/cycle for tA = 2, 4, 8, 16, 32 s; then tB = 4 s, tA = 2 s
 saturated: 0.0175, 0.0175, 0.0175, 0.0175, 0.0175; 0.0175
 precursor-starved: 0.0175, 0.0262, 0.0328, 0.0349, 0.0350; 0.0175
 coreactant-starved: 0.0175, 0.0175, 0.0175, 0.0175, 0.0175; 0.0262
 decomposing: 0.0175, 0.0253, 0.0408, 0.0719, 0.1341; 0.0175
Precursor-starved gain on doubling tA: factor 1.500
Decomposing, long-pulse slope: 0.00389 nm/s
Decomposing, adsorptions per site per cycle: 1.667
Thickness after 50 precursor pulses, no co-reactant, nm:
 saturated: 0.0175
 precursor-starved: 0.0350
 coreactant-starved: 0.0350
 decomposing: 0.8701
 Same 50 cycles with co-reactant, slope x 50: 0.8748 nm
Blocked start: ns 1.5 /nm2, on 0.2, dec 0.01, rem 0.1 /s
 initial y 0.8, steady y 0.454, lam 0.477
 increments in cycles 1, 2, 5, 10, nm: 0.00120, 0.00224, 0.00308, 0.00318
 steady increment 0.00318 nm
 12 cycles: random sites 0.0343 +- 0.0001 nm, formula 0.0344 nm
Changes of growth per cycle; precursor lag 0.5 s, purge 5.0 s:
 saturated 0.01 %, precursor-starved 0.00 %, decomposing 19.1 %
 saturated with 1 s purges: 30.9 %
Source pressure down 5 %: saturated, precursor-starved, decomposing:
 -0.00 %, -3.53 %, -0.31 %
Attempt rate 1e+13 /s, decomposition barrier 1.20 eV
 2 K warmer, decomposing recipe: 5.6 %
Desorption barrier 1.4 eV: 1.0 % lost in one purge
Roughness 0.5 nm rms, period 10 nm: area up 9.3 %
success
```
